Why Chromium Lowers the Aluminium Needed for External Alumina in Fe-Cr-Al

**Q:** At 1000 °C a ferritic Fe-Al alloy can oxidize internally, while the same aluminium content with enough chromium gives an alumina layer. Chromium doesn't make alumina more stable. What has to be calculated to explain the difference?

**A:** The amount of aluminium oxide deposited in each slice of alloy as oxygen advances. Sparse particles leave open metal between them and the front moves on. If they fill enough of the volume, they block the metal paths and join into a layer. I assume that this happens at an oxide volume fraction g*, and keep g* the same with and without chromium.

Write the oxide per aluminium atom as AlO_ν, with ν = 3/2. If a slice that held one mole of metal atoms receives c moles of AlO_ν, its oxide volume fraction, referred to the original alloy volume, is cV_ox/V_m. The critical value is therefore

c = g* V_m/V_ox.

Here V_m and V_ox are the molar volumes of alloy and oxide, each per mole of metal atoms. This c may exceed the original aluminium fraction N_Al, because aluminium diffuses towards the front from deeper in the alloy.

**Q:** How do you find the aluminium content that delivers this amount?

**A:** Take a flat, thick alloy with constant diffusivities. Measure x inward from the original surface, in the frame where the deep alloy is at rest. Let the precipitation front be at

ξ = 2γ√(D_O t) = 2u√(D_Al t), so u = γ√(D_O/D_Al).

Alumina is taken as insoluble, so dissolved aluminium vanishes at ξ. Ahead of the front, the solution of the diffusion equation that vanishes at ξ and tends to N_Al deep in the alloy is

N(x,t) = N_Al {1 − erfc[x/(2√(D_Al t))]/erfc(u)}.

Since d erfc(y)/dy = −(2/√π)exp(−y²), its slope at the front is

∂N/∂x = N_Al exp(−u²)/[√(πD_Al t) erfc(u)].

The front advances at dξ/dt = u√(D_Al/t). All the aluminium deposited there arrives by diffusion, so

D_Al ∂N/∂x = c dξ/dt.

Substituting both expressions and cancelling √(D_Al/t) gives

N_Al exp(−u²)/[√π erfc(u)] = cu,

N_Al* = cF(u), F(u) = √π u exp(u²)erfc(u).

The asterisk marks the content at which the deposit reaches the critical c.

**Q:** Where does the oxygen flux enter?

**A:** It sets u. Let N_O be the dissolved oxygen fraction at the metal surface. That surface may recede as metal enters the scale, so put it at

s = 2σ√(D_O t) = √(2k_m t), σ = √[k_m/(2D_O)].

Between s and ξ, the oxygen profile equal to N_O at the surface and zero at the front is

N_O(x,t) = N_O {erf(γ) − erf[x/(2√(D_O t))]}/[erf(γ) − erf(σ)].

The inward oxygen flux at ξ, in the same mole-fraction units, is minus D_O times the slope:

N_O √[D_O/(πt)] exp(−γ²)/[erf(γ) − erf(σ)].

It must supply ν oxygen atoms per aluminium atom, so it equals νc dξ/dt = νcγ√(D_O/t). Cancelling √(D_O/t) leaves

N_O = νc√π γ exp(γ²)[erf(γ) − erf(σ)].

For γ > σ the right side rises with γ. With c, D_O and the recession held fixed, less surface oxygen therefore gives a smaller γ and a slower front.

**Q:** Does a slower front necessarily need less aluminium? A smaller oxygen supply also makes less oxide per second.

**A:** What matters is oxide per unit depth, not per second. The function F settles it. Put y = u + w in the integral for erfc(u):

exp(u²)erfc(u) = (2/√π)∫₀^∞ exp(−w² − 2uw) dw.

Then put z = 2uw, so dw = dz/(2u):

F(u) = ∫₀^∞ exp[−z − z²/(4u²)] dz.

The integrand rises with u at every z > 0, so F rises, from 0 at small u to 1 at large u. Lower N_O reduces γ, hence u, hence N_Al* = cF(u). A slow front gives aluminium time to arrive from a deep region, so each slice collects more oxide. A fast front captures little beyond the aluminium already in the slice.

More aluminium in the alloy also gives more oxide per slice. To see this, eliminate c between the two balances:

N_Al = (N_O/ν)√(D_O/D_Al) exp(u²)erfc(u)/{exp(γ²)[erf(γ) − erf(σ)]}.

As γ falls, the numerator rises, by the w-integral above, and the denominator falls. Higher N_Al thus means smaller γ, and the oxygen balance at fixed N_O then means larger c. So N_Al* is a threshold: below it the deposit stays under g*, above it the deposit would exceed g*.

**Q:** Did you test that chain without using the error-function profiles?

**A:** Yes, by a finite-difference calculation in which oxygen and metal diffuse and react at once wherever they meet. It had D_M/D_O = 0.10, where M is the reacting metal, and a metal fraction of 0.1241. The surface oxygen was chosen so that the formulas predicted γ = 0.200 and c = 0.200. With a fixed surface the calculation gave 0.2000 for both. With recession at σ = 0.1, and oxygen adjusted for the same prediction, it gave 0.2001 for both.

I then quartered the surface oxygen, holding the fixed surface, the metal content and the diffusivities as before. The deposit rose to 0.3881, and the formula also gives 0.3881. Less oxygen at the surface produced more oxide per slice.

**Q:** How does this connect with Wagner's square-root criterion?

**A:** It is the limit of a fixed surface and a slow front. For small γ and σ, exp(γ²) → 1 and erf(γ) − erf(σ) → 2(γ − σ)/√π. The oxygen balance becomes

N_O = 2νcγ(γ − σ),

γ² − σγ − N_O/(2νc) = 0,

γ = ½{σ + √[σ² + 2N_O/(νc)]}.

The positive root is needed because the front lies inside the alloy. With σ = 0,

u = √[N_O D_O/(2νcD_Al)].

If u is also small, F(u) ≈ √π u, and

N_Al* = c√π u = √[πcN_O D_O/(2νD_Al)].

In this limit a hundredfold reduction of N_O reduces the required aluminium tenfold. The law depends on the product N_O D_O. In this explanation chromium changes N_O, while D_O is held fixed.

**Q:** Why should chromium reduce N_O?

**A:** Because a continuous chromia layer changes the oxide in equilibrium with the metal surface. For

(4/3)Cr + O₂ = (2/3)Cr₂O₃,

let G_Cr be the standard reaction energy per mole of O₂. Equilibrium requires

G_Cr = RT ln(p_O₂ a_Cr^(4/3)),

p_O₂ = exp[G_Cr/(RT)] a_Cr^(−4/3),

with pressure relative to 1 bar. For iron in contact with wüstite I take unit iron and oxide activities, so p_O₂ = exp[G_Fe/(RT)]. Sieverts' law makes dissolved oxygen proportional to √p_O₂. If its solubility constant is the same in both alloys,

N_O(Cr)/N_O(Fe) = exp[(G_Cr − G_Fe)/(2RT)] a_Cr^(−2/3).

Take rough energies of −360 kJ/mol O₂ for wüstite and −530 kJ/mol O₂ for chromia, and a_Cr = 0.20 for an ideal alloy with 20 at% Cr. At 1273.15 K, RT = 10.59 kJ/mol, so

ratio = exp[−170/(2 × 10.59)] × 0.20^(−2/3) ≈ 9.5 × 10⁻⁴.

The equilibrium pressure falls from 1.7 × 10⁻¹⁵ to 1.5 × 10⁻²¹ bar. With a rough N_O of 1.0 × 10⁻⁵ under wüstite, the value under chromia is 9.5 × 10⁻⁹, a reduction by about 1050.

For a zone of depth L with a nearly linear oxygen profile, the molar flux is D_O N_O/(V_m L). With D_O = 3 × 10⁻⁶ cm²/s, V_m = 7.1 cm³/mol and L = 1 µm, it drops from 4.2 × 10⁻⁸ to 4.0 × 10⁻¹¹ mol/(cm² s). This compares equal depths, not equal times.

**Q:** What does that do to the aluminium threshold if recession is ignored?

**A:** Use g* = 0.30 and V_ox = 12.8 cm³/mol for AlO₁.₅:

c = 0.30 × 7.1/12.8 = 0.166.

With a rough D_Al = 1 × 10⁻⁹ cm²/s and wüstite-level oxygen,

u = √[(1.0 × 10⁻⁵ × 3 × 10⁻⁶)/(3 × 0.166 × 10⁻⁹)] ≈ 0.245.

Then F(u) ≈ 0.336 and N_Al* ≈ 5.6 at%. This assumes that the metal stays ferritic. At 1000 °C iron that has lost its aluminium can turn into austenite, where oxygen diffuses roughly five times more slowly, so the figures for the chromium-free alloy without recession are only illustrative. With chromia-level oxygen, u ≈ 0.0076 and N_Al* ≈ 0.22 at%.

The reduction factor is 25, below the square root of 1050, which is 32. The reason is that u = 0.245 is not very small: Wagner's limit would give 7.2 at% under wüstite-level oxygen, against 5.6 at% from the full expression. Under chromia the two agree at 0.22 at%.

Now hold the alloy at 2 at% Al, still without recession. Wüstite-level oxygen gives an oxide fraction of 0.064, well below g*, so the oxide stays internal. For chromia-level oxygen, the slow-front relation solved for the deposit gives

c = 2νN_Al²D_Al/(πN_O D_O) ≈ 13.4,

or a formal volume fraction of 13.4 × 12.8/7.1 ≈ 24. This number doesn't describe a real internal zone. The particles would reach g* and block the zone long before such a deposit formed, so the model predicts a layer.

**Q:** But wüstite grows quickly. Can you really leave out recession?

**A:** No, and this changes the explanation. A scale of thickness X contains X/V_sc moles of metal per unit area, where V_sc is its molar volume per metal atom. It therefore removes an alloy thickness s = XV_m/V_sc. If X² = 2kt, then s² = 2k_m t with

k_m = k(V_m/V_sc)².

For wüstite I use k = 10⁻⁷ cm²/s and V_sc = 12.0 cm³/mol, so k_m = 3.5 × 10⁻⁸ cm²/s. For chromia I use k = 10⁻¹² cm²/s and V_sc = 14.5 cm³/mol per chromium atom, so k_m = 2.4 × 10⁻¹³ cm²/s. These growth constants are rough. They correspond to about 270 µm of wüstite in one hour and 8.5 µm of chromia in 100 hours. Chromia takes only chromium, so its recession constant also assumes that iron diffuses inward as readily as chromium diffuses outward. Otherwise the lattice carrying the alumina particles would shift as well.

The front can't lie behind the surface, so γ > σ and

u > √[k_m/(2D_Al)].

For wüstite this bound is 4.2. Expanding exp[−z²/(4u²)] in the integral for F gives, at large u,

F(u) ≈ 1 − 1/(2u²),

because ∫₀^∞ z² exp(−z) dz = 2. F is thus close to one, and the alloy must already contain nearly the whole critical amount c.

The four combinations separate the two causes:

- Wüstite oxygen and wüstite recession: 16.2 at% Al.
- Chromia oxygen and wüstite recession: 16.2 at% Al.
- Wüstite oxygen and chromia recession: 5.7 at% Al.
- Chromia oxygen and chromia recession: 0.43 at% Al.

The two mixed cases are calculations that isolate a cause, not proposed scales. All four treat the deposit as alumina. At wüstite-level oxygen some of it can become the spinel FeAl₂O₄, which takes about 1.6 times the volume per aluminium atom. If all of it did, at the same g*, the first value would fall from 16.2 to about 10 at%. With wüstite's recession, lowering dissolved oxygen brings almost no gain, because the surface overruns the aluminium supply. With chromia's slow recession, lowering oxygen reduces the requirement by a factor of 13; with a chromia growth constant ten times larger the factor is about 6. Within this model the oxygen explanation therefore works only if chromia also replaces the fast-growing iron oxide. The model doesn't show that real alloys take this path.

**Q:** Can you show the arithmetic for the 0.43 at%?

**A:** From chromia's recession constant,

σ = √[2.4 × 10⁻¹³/(6 × 10⁻⁶)] ≈ 2.0 × 10⁻⁴.

The oxygen term is

2N_O/(νc) = 2 × 9.52 × 10⁻⁹/(1.5 × 0.166) ≈ 7.6 × 10⁻⁸.

The quadratic solution gives

γ = ½[2.0 × 10⁻⁴ + √(4.0 × 10⁻⁸ + 7.6 × 10⁻⁸)] ≈ 2.7 × 10⁻⁴.

Multiplying by √(D_O/D_Al) = √3000 = 54.8 gives u ≈ 0.0148, hence F(u) ≈ 0.026 and

N_Al* = 0.166 × 0.026 ≈ 0.0043.

This is 0.43 at%, or 0.21 wt% in the alloy with 20 at% Cr. The wüstite case without chromium, 16.2 at%, is 8.5 wt%.

**Q:** If chromia excluded dissolved oxygen completely, would any trace of aluminium be enough?

**A:** No. As N_O → 0 at fixed recession, γ → σ and

N_Al* → cF(√[k_m/(2D_Al)]).

For this chromia growth rate the limit is 0.32 at%. The front then just keeps pace with the receding surface, and aluminium must still accumulate there.

There is a second requirement after alumina has become continuous: its own growth must be fed. Consider any selective scale that takes a single metal M. Let N_M be its bulk fraction and N_i its fraction at the receding interface. The metal entering the scale, ds/dt, comes partly from the swept alloy, N_i ds/dt, and the rest from diffusion:

(1 − N_i) ds/dt = D_M ∂N/∂x.

The profile N = N_M − (N_M − N_i)erfc[x/(2√(D_M t))]/erfc(u_s), with u_s = √[k_m/(2D_M)], has a surface slope like the one found earlier. Substitution gives

(N_M − N_i) exp(−u_s²)/[√π erfc(u_s)] = (1 − N_i)u_s,

(N_M − N_i)/(1 − N_i) = F(u_s).

The largest flux the alloy can supply corresponds to N_i = 0, so alumina growth needs N_Al > F(u_s). With a rough k = 10⁻¹⁴ cm²/s for alumina, k_m = 3.1 × 10⁻¹⁵ cm²/s and the minimum is 0.22 at%. Dissolved oxygen doesn't appear in this condition. Its near equality with the no-recession threshold under chromia is a coincidence of the chosen parameters. Here formation, at 0.43 at%, is the stricter requirement.

**Q:** How much chromium is needed to obtain the protective chromia in the first place?

**A:** Apply the same formation criterion to chromium under wüstite, again with ν = 3/2 and g* = 0.30. Then c_Cr = 0.30 × 7.1/14.5 = 0.147. With a rough D_Cr = 5 × 10⁻¹⁰ cm²/s, the threshold is 6.6 at% without recession and 14.5 at% with wüstite recession. These use ferrite diffusivities, but iron with less than roughly 12 at% Cr is austenitic at 1000 °C, and chromium diffuses there about forty times more slowly. With rough austenite values the first figure becomes about 9 to 12 at% and the second 14.7 at%. The alloy with 20 at% Cr passes in every case.

This estimate treats chromium alone and neglects oxygen taken by aluminium. It also takes the deposit to be chromia. Next to iron and wüstite the spinel FeCr₂O₄ is stable, and it is bulkier per chromium atom: a deposit made entirely of it would lower the 14.5 at% to about 9.5 at%. If chromium remains as separate internal particles, the surface stays at the higher oxygen activity and the present argument doesn't apply. The 14.5 at% is also nearly proportional to the assumed g*. A benefit seen at lower chromium contents could therefore mean a smaller g*, slower initial recession, or another mechanism, such as chromium and aluminium oxides blocking the zone together.

Growing chromia also depletes the surface. The interface relation gives 17.8 at% Cr there, down from 20 at%. Through the power −2/3 of activity this raises N_O by 8%, a small change beside the thousandfold reduction.

**Q:** Which other simplifications could move your 0.43 at%?

**A:** Each of these estimates changes one input, with chromia oxygen and chromia recession otherwise held fixed:

- Tenfold surface oxygen, for instance from a different solubility constant, gives 0.86 at%.
- One third of the aluminium diffusivity gives 0.74 at%.
- A chromia growth constant ten or a hundred times larger gives 1.0 or 2.9 at%.
- Changing g* to 0.2 or 0.4 gives 0.31 or 0.54 at%.
- Treating the precipitates as impermeable spheres multiplies D_O by (1 − g*)/(1 + g*/2) = 0.61 and gives 0.39 at%.

Finite alumina solubility is a smaller matter. Equilibrium keeps N_Al N_O^(3/2) constant. Let r be the oxygen fraction in equilibrium with alumina at the bulk aluminium content, divided by the surface oxygen fraction. Where oxygen and aluminium have both fallen to the same fraction q of their surface and bulk values,

q = r q^(−2/3), so q = r^(3/5).

A rough alumina energy of −850 kJ/mol O₂ and an assumed aluminium activity coefficient of 0.05 give r ≈ 2.6 × 10⁻⁵ and q ≈ 0.002. Precipitation is centred nearer the surface than this point, where D_O N_O ≈ νD_Al N_Al; there oxygen is about 1.5% of its surface value and aluminium is below 10⁻⁴ of its bulk value. Solving the diffusion problem with this finite solubility moves the 0.43 at% by less than 0.001 at%, so setting both concentrations to zero at the front is a good approximation here.

**Q:** Then why do practical Fe-Cr-Al heating alloys contain so much more aluminium?

**A:** They typically contain roughly 20 wt% Cr and 5 wt% Al, the latter being about 10 at%. That is more than twenty times the calculated 0.43 at%, which is a threshold for an ideal flat alloy already covered by sound chromia. It isn't a design composition.

One assumption that can fail in service is continuous chromia from the start. While wüstite is growing, the model's threshold is 16.2 at%; once chromia has sealed the surface it is 0.43 at%. An early iron-oxide stage, or a crack that restores it, therefore raises the requirement for as long as the iron oxide keeps growing. The typical 10 at% lies between these two values, but the upper one would be lower if spinel formed, and this model doesn't derive the composition used in practice. Thin sections add a need for reserve, since repeated scale loss consumes aluminium that a semi-infinite alloy would replace. Grain-boundary diffusion can alter both supplies and isn't included.

The sequence supported by the calculation is conditional. Enough chromium forms a continuous, slowly growing oxide. The metal beneath it then holds far less dissolved oxygen and recedes slowly. Aluminium has time to collect at the shallow reaction front, and alumina closes beneath the chromia. Once closed, it separates the alloy from the chromia and controls further growth, provided the alloy can keep feeding it.

Calculated quantities

```
Temperature: 1273.15 K
D_O, D_Al, D_Cr: 3.0e-06, 1.0e-09, 5.0e-10 cm2/s
Molar volumes alloy, AlO1.5, CrO1.5, FeO: 7.1, 12.8, 14.5, 12.0 cm3/mol
Oxide energies Fe, Cr, Al: -360, -530, -850 kJ/mol O2
Scale constants k FeO, Cr2O3, Al2O3: 1.0e-07, 1.0e-12, 1.0e-14 cm2/s
Recession constants k_m, same order: 3.501e-08, 2.398e-13, 3.077e-15 cm2/s
Chromium content: 20.0 at%; g*: 0.30
Critical oxide number c for Al, Cr: 0.1664, 0.1469
Oxygen pressure at Fe/FeO: 1.699e-15 bar
Oxygen pressure at alloy/Cr2O3: 1.540e-21 bar
Surface oxygen fraction at FeO: 1.000e-05
Surface oxygen fraction at Cr2O3: 9.521e-09
Oxygen reduction factor: 1050.3
Oxygen flux over 1 um, FeO: 4.225e-08 mol/cm2/s
Oxygen flux over 1 um, Cr2O3: 4.023e-11 mol/cm2/s
Critical Al, FeO oxygen, no recession: 5.596 at%
Critical Al, Cr2O3 oxygen, no recession: 0.221 at%
Ratio of these two critical Al contents: 25.30
Square root of oxygen reduction: 32.41
Wagner limit, FeO and Cr2O3 oxygen: 7.230, 0.223 at%
Critical Al, FeO oxygen, FeO recession: 16.204 at% = 8.54 wt%
Critical Al, Cr2O3 oxygen, Cr2O3 recession: 0.430 at% = 0.211 wt%
Critical Al, FeO oxygen, Cr2O3 recession: 5.692 at%
Critical Al, Cr2O3 oxygen, FeO recession: 16.201 at%
Zero-oxygen floor with Cr2O3 recession: 0.319 at%
Al needed to maintain alumina growth: 0.220 at%
Critical Cr under FeO, no recession: 6.62 at%
Critical Cr under FeO, with recession: 14.49 at%
Example Al content, no recession: 2.0 at%
Its oxide volume fraction with FeO oxygen: 0.0638
Its formal oxide fraction with Cr2O3 oxygen: 24.16
Interface Cr during chromia growth: 17.78 at%
Surface oxygen increase from Cr depletion: 1.081
Assumed Al activity coefficient: 0.05
Residual reactant scale at alumina front: 1.77e-03 of bulk
Oxygen diffusivity factor from blocking: 0.609
Critical Al with blocked oxygen paths: 0.393 at%
Critical Al with tenfold surface oxygen: 0.856 at%
Critical Al with one third of D_Al: 0.735 at%
Critical Al for g* = 0.2 and 0.4: 0.313, 0.542 at%
Simulation inputs: c 0.200, gamma 0.200, D_M/D_O 0.10, metal 0.1241
Simulation sigma 0.0: gamma 0.2000, oxide number 0.2000
Simulation sigma 0.1: gamma 0.2001, oxide number 0.2001
Quarter-oxygen oxide number, simulation: 0.3881
Quarter-oxygen oxide number, formula: 0.3881
```
